# LS terms of $p^5d^1$ and the exchange-lifted $^1P$ state

A $3p\to3d$ excitation of a closed-shell ion leaves one hole in the $p$ shell and one electron in the $d$ shell. This page derives the energies of the six LS terms of $p^5d^1$, shows that exchange raises only two of them, $^1P$ and $^1F$, and identifies these two with the lines of non-resonant inelastic X-ray scattering (NIXS).

## 1. Premises and conventions

- The initial state $|0\rangle$ is a single determinant of closed shells, including $p^6$, with an empty $d$ shell. It has $L=S=0$.
- The potential is spherical. Spin-orbit coupling, crystal field, covalency and mixing with other configurations are left out.
- The orbitals are $R_p(r)Y_{1m}$ and $R_d(r)Y_{2\mu}$, with real normalised radial functions and Condon–Shortley phases. The same orbitals are used in the initial and excited states.
- $v=e^2/(4\pi\varepsilon_0r_{12})$, and $C^k_\kappa=\sqrt{4\pi/(2k+1)}\,Y_{k\kappa}$.

The Slater integrals are energies:

$$F^k=\frac{e^2}{4\pi\varepsilon_0}\iint R_p^2(r_1)R_d^2(r_2)\frac{r_<^k}{r_>^{k+1}}r_1^2r_2^2\,dr_1dr_2,$$

$$G^k=\frac{e^2}{4\pi\varepsilon_0}\iint R_p(r_1)R_d(r_1)R_p(r_2)R_d(r_2)\frac{r_<^k}{r_>^{k+1}}r_1^2r_2^2\,dr_1dr_2.$$

Here $r_<$ and $r_>$ are the smaller and larger of $r_1,r_2$. Upper indices mean that no denominators have been absorbed into the integrals.

$G^k$ is positive for $R_pR_d\neq0$: up to a positive factor it is the electrostatic self-energy of a charge density $R_pR_d\,P_k(\cos\theta)$, which equals a field energy.

## 2. The electron–hole matrix

Let $i,j$ label occupied $p$ spin-orbitals and $a,b$ empty $d$ spin-orbitals. The configuration is spanned by $a_a^\dagger a_i|0\rangle$. Define

$$\langle rs|v|tu\rangle=\iint\phi_r^*(1)\phi_s^*(2)\,v\,\phi_t(1)\phi_u(2).$$

For $i\neq j$ and $a\neq b$, line up the two determinants column by column. In column $i$ the bra has $a$ and the ket has $i$; in column $j$ the bra has $j$ and the ket has $b$. The Slater–Condon rule for two differing orbitals gives

$$\langle aj|v|ib\rangle-\langle aj|v|bi\rangle .$$

If an index coincides, the one-electron terms and the interaction with the electrons common to both determinants also contribute. Completing the closed-shell part of the latter to a sum over the full closed shells produces the Fock operator of $|0\rangle$. The remainder, from the missing electron if $i=j$ and from the excited electron if $a=b$ with $i\neq j$, is again the expression above. This Fock operator is spin-independent and rotation-invariant, so it is $\varepsilon_p$ times the identity in the $p$ shell and $\varepsilon_d$ times the identity in the $d$ shell. Hence, for all index choices,

$$H_{ai,bj}=\delta_{ab}\delta_{ij}(E_0+\varepsilon_d-\varepsilon_p)+\langle aj|v|ib\rangle-\langle aj|v|bi\rangle ,$$

where $E_0$ is the energy of $|0\rangle$.

### Spin

The last term, the direct attraction, requires equal spins of $a,b$ and equal spins of $i,j$. It is therefore the same for singlets and triplets.

The middle term, the exchange, requires equal spins of $a,i$ and equal spins of $j,b$. In the basis (up→up, down→down) its spin factor is

$$\begin{pmatrix}1&1\\1&1\end{pmatrix}.$$

The singlet combination $(1,1)/\sqrt2$ has eigenvalue 2, and the triplet combination $(1,-1)/\sqrt2$ has eigenvalue 0. The two spin-flip triplet components have no exchange element at all. With orbital matrices $D$ (direct) and $X$ (exchange),

$$H=E_0+\varepsilon_d-\varepsilon_p-D+2\delta_{S0}X. \tag{1}$$

### Orbital quantum numbers

Removing an electron with $m$ from a state with $M=0$ and adding one with $\mu$ gives $M=\mu-m$. Coupling angular momenta 1 and 2 gives $L=1,2,3$, each once. Since $v$ is rotation-invariant, $D$ and $X$ are numbers $D_L$ and $X_L$ for each $L$.

## 3. Direct term

The multipole expansion is

$$\frac1{r_{12}}=\sum_k\frac{r_<^k}{r_>^{k+1}}\sum_\kappa C^k_\kappa(1)\,C^{k*}_\kappa(2).$$

It gives

$$D_{\mu m,\mu'm'}=\sum_kF^k\sum_\kappa\langle2\mu|C^k_\kappa|2\mu'\rangle\langle1m'|C^{k*}_\kappa|1m\rangle .$$

Parity and the triangle rule for the $p$ factor leave $k=0$ and $k=2$. The $k=0$ part is $F^0$ times the identity.

For $k=2$, diagonal elements suffice. They follow from $C^2_0=(3\cos^2\theta-1)/2$:

| Shell | $m=0$ | $m=\pm1$ | $m=\pm2$ |
|---|---|---|---|
| $p$ | $2/5$ | $-1/5$ | – |
| $d$ | $2/7$ | $1/7$ | $-2/7$ |

In the subspace of fixed $M\geq0$, the trace equals the sum of the eigenvalues with $L\geq M$. Write $D_L=F^0+d_LF^2$ and list the states as $(\mu,m)$.

**$M=3$:** the only state is $(2,-1)$, so

$$d_3=\left(-\tfrac27\right)\left(-\tfrac15\right)=\tfrac2{35}.$$

**$M=2$:** the states are $(2,0)$ and $(1,-1)$, so

$$d_3+d_2=-\tfrac4{35}-\tfrac1{35}=-\tfrac17,\qquad d_2=-\tfrac15.$$

**$M=1$:** the states are $(2,1)$, $(1,0)$ and $(0,-1)$, so

$$d_3+d_2+d_1=\tfrac2{35}+\tfrac2{35}-\tfrac2{35}=\tfrac2{35},\qquad d_1=\tfrac15.$$

These numbers enter (1) with a minus sign, because the hole attracts the electron.

## 4. Exchange term

In the exchange integral each coordinate carries one $p$ and one $d$ orbital. With

$$A^{k\kappa}_{\mu m}=\langle2\mu|C^k_\kappa|1m\rangle$$

the same expansion gives

$$X_{\mu m,\mu'm'}=\sum_kG^k\sum_\kappa A^{k\kappa}_{\mu m}\left(A^{k\kappa}_{\mu'm'}\right)^* . \tag{2}$$

For each $k$ this is a sum of outer products of vectors $A^{k\kappa}$. Such a vector holds the amplitudes of the state obtained by applying the one-electron operator $C^k_\kappa$ to the closed shell. As $C^k_\kappa$ is a spherical tensor of rank $k$ and $|0\rangle$ is rotation-invariant, that state has $L=k$ and $M=\kappa$. Vectors with different $(k,\kappa)$ are therefore orthogonal, and

$$X_L=N_LG^L,\qquad N_k=\sum_{\mu m}|A^{k\kappa}_{\mu m}|^2 . \tag{3}$$

Thus $G^k$ acts on $L=k$ alone.

By rotational invariance $N_k$ does not depend on $\kappa$. Sum it over the $2k+1$ values of $\kappa$ and apply the addition theorem to each of the three sets of harmonics. With $\omega$ the angle between the directions $\Omega_1,\Omega_2$,

$$(2k+1)N_k=\frac{5}{4\pi}\,\frac{3}{4\pi}\iint P_1P_2P_k(\cos\omega)\,d\Omega_1d\Omega_2 .$$

The angular integration gives $8\pi^2\int_{-1}^1dx$, where $x=\cos\omega$. Therefore

$$(2k+1)N_k=\frac{15}2\int_{-1}^1P_1P_2P_k\,dx . \tag{4}$$

The recursion $xP_2=(3P_3+2P_1)/5$ and the norm $\int_{-1}^1P_k^2dx=2/(2k+1)$ leave two cases:

$$k=1:\quad 3N_1=\frac{15}2\cdot\frac25\cdot\frac23=2,\qquad N_1=\frac23,$$

$$k=3:\quad 7N_3=\frac{15}2\cdot\frac35\cdot\frac27=\frac97,\qquad N_3=\frac9{49}.$$

There is no $k=2$ term, so $^1D$ has no exchange shift.

## 5. Term energies

Put the common part into $E_c=E_0+\varepsilon_d-\varepsilon_p-F^0$. Equations (1) and (3), with the values of $d_L$ and $N_L$, give

$$\boxed{\begin{aligned}
E(^3P)-E_c&=-\tfrac15F^2\\
E(^1P)-E_c&=-\tfrac15F^2+\tfrac43G^1\\
E(^3D)-E_c=E(^1D)-E_c&=+\tfrac15F^2\\
E(^3F)-E_c&=-\tfrac2{35}F^2\\
E(^1F)-E_c&=-\tfrac2{35}F^2+\tfrac{18}{49}G^3
\end{aligned}}$$

The zero of energy matters here. The exchange of the $d$ electron with the full $p^6$ shell sits in $\varepsilon_d$, and hence in $E_c$. Measured from the configuration average instead, every term moves down by the same amount. That amount is the average of the shifts over all 60 states:

$$\frac{3\cdot\frac43G^1+7\cdot\frac{18}{49}G^3}{60}=\frac{G^1}{15}+\frac{3G^3}{70}.$$

The $F^2$ parts do not contribute to the average, since $-3/5+1-2/5=0$.

### The same step for $d^9f^1$

For a hole in shell $l$ and an electron in shell $l'$, the factor 15 in (4) becomes $(2l+1)(2l'+1)$, and $P_1P_2$ becomes $P_lP_{l'}$. For $d^9f^1$ and $k=1$,

$$3N_1=\frac{35}2\int_{-1}^1P_2P_3P_1\,dx=\frac{35}2\cdot\frac6{35}=3 .$$

So $N_1=1$, and exchange raises $^1P$ by $2G^1$, where $G^1$ is now the $d$–$f$ integral.

## 6. Which terms NIXS reaches

Take the NIXS weight of a final state $f$ at momentum transfer $\hbar\mathbf q$ as proportional to $|\langle f|\sum_ne^{i\mathbf q\cdot\mathbf r_n}|0\rangle|^2$. With the $z$ axis along $\mathbf q$,

$$e^{i\mathbf q\cdot\mathbf r}=\sum_ki^k(2k+1)\,j_k(qr)\,C^k_0 .$$

The operator contains no spin, so it reaches singlets. Its angular factor $C^k_0$ creates the vector $A^{k0}$ of Section 4, hence $L=k$. The two lines are the dipole line $^1P$ ($k=1$) and the octupole line $^1F$ ($k=3$), the same two terms that exchange raises.

The normalised singlet is

$$|^1L{=}k,\,M{=}0\rangle=\frac1{\sqrt{2N_k}}\sum_{\sigma\mu m}A^{k0}_{\mu m}\,a^\dagger_{\mu\sigma}a_{m\sigma}|0\rangle .$$

Its overlap with the excited state gives the weight

$$I_k=2(2k+1)^2N_kJ_k^2,\qquad J_k=\int_0^\infty R_d\,j_k(qr)\,R_p\,r^2dr,$$

that is, $I_1=12J_1^2$ and $I_3=18J_3^2$. For small $q$, $j_1(qr)\to qr/3$ and $j_3(qr)\to(qr)^3/105$. With $\rho_k=\int_0^\infty R_dR_p\,r^{k+2}dr$ and $\rho_1\neq0$,

$$\frac{I_3}{I_1}\to\frac32\left(\frac{q^2\rho_3}{35\rho_1}\right)^2 .$$

For $\rho_3\neq0$, the relative weight of the octupole line thus starts as $q^4$.

Both final states belong to the same configuration $p^5d^1$, so $E_c$ cancels in their separation:

$$\Delta=E(^1P)-E(^1F)=-\frac{F^2}7+\frac43G^1-\frac{18}{49}G^3 . \tag{5}$$

Without exchange, $^1P$ would lie below $^1F$ by $F^2/7$. The order reverses when $\frac43G^1>\frac17F^2+\frac{18}{49}G^3$.

## 7. Numerical illustration: $3p$–$3d$ lines in a model of Sc₂O₃

Formal ionic counting assigns Sc³⁺ with $3p^63d^0$ to Sc₂O₃. The model is one such ion under the premises of Section 1. Its Slater integrals are assumed parameters: $F^2=$ 11 eV, $G^1=$ 13 eV and $G^3=$ 8 eV. The boxed formulas then give:

| Term | $E-E_c$ (eV) | NIXS channel |
|---|---|---|
| $^3P$ | −2.20 | none |
| $^3F$ | −0.629 | none |
| $^3D$, $^1D$ | 2.20 | none |
| $^1F$ | 2.31 | octupole, $k=3$ |
| $^1P$ | 15.1 | dipole, $k=1$ |

Exchange raises $^1P$ by 17.3 eV and $^1F$ by 2.94 eV. By (5), the octupole line of the model lies 12.8 eV below the dipole line. With the exchange integrals set to zero, it would lie 1.57 eV above it.